# Bragg Attenuation and Diffuse X-ray Scattering from Random Line Placement: verification in Python

```python
"""Born scattering from a grating with independent line-placement errors.

Result under test, averaged over Gaussian errors u_n of deviation sigma:
    <I>/|f|^2 = D |S_N|^2 + N (1 - D),   D = exp(-q^2 sigma^2)
q: momentum transfer along the period; f: transform of one line;
S_N: lattice sum of N ideal lines; p: pitch; w: width; h: height.
Efficiency: scattered power divided by incident power.
phi = r_e * wavelength * electron density * h: phase shift of a line.
Lengths are in nm. Material and process inputs are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid

rng = np.random.default_rng(12345)
pitch, width, height, sigma = 32.0, 14.0, 50.0, 1.0
photon_keV = 17.0
density_g_cm3, atomic_number, molar_mass = 2.33, 14, 28.085

wavelength = sc.h * sc.c / (photon_keV * 1e3 * sc.e) * 1e9
k = 2 * np.pi / wavelength
r_e = sc.e**2 / (4 * np.pi * sc.epsilon_0 * sc.m_e * sc.c**2) * 1e9
n_e = density_g_cm3 * sc.N_A * atomic_number / molar_mass * 1e-21
phi = r_e * wavelength * n_e * height


def q_of(order):
    return 2 * np.pi * order / pitch


def attenuation(q):
    return np.exp(-(q * sigma)**2)


def line_factor(q, w=width):
    return w * np.sinc(q * w / (2 * np.pi))


def height_factor(q):
    q_z = k - np.sqrt(k**2 - q**2)
    return np.sinc(q_z * height / (2 * np.pi))


def ideal_efficiency(q):
    return (phi * line_factor(q) * height_factor(q) / pitch)**2


def intensities(q, displacements):
    """Explicit |sum exp(-i q x_n)|^2 for each row of displacements."""
    n = np.arange(displacements.shape[1])
    return np.abs(np.exp(-1j * q * (n * pitch + displacements)).sum(1))**2


def check_mean(samples, expected):
    """Agreement within five standard errors of the sample mean."""
    error = samples.std(ddof=1) / np.sqrt(len(samples))
    assert abs(samples.mean() - expected) < 5 * error + 1e-9 * expected


orders = np.arange(1, 7)
q_orders = q_of(orders)
D = attenuation(q_orders)

# Gaussian average of the phase factor, by quadrature
for q in q_orders:
    value = quad(lambda u: np.cos(q * u) * np.exp(-u**2 / (2 * sigma**2))
                 / (sigma * np.sqrt(2 * np.pi)), -12, 12)[0]
    assert abs(value**2 - attenuation(q)) < 1e-9

# Mean intensity on and between the orders, by random displacements
N = 64
u = rng.normal(0, sigma, (20000, N))
for q, d in zip(q_orders, D):
    check_mean(intensities(q, u), N**2 * d + N * (1 - d))
mc_peak = intensities(q_of(3), u).mean() / N**2
formula_peak = D[2] + (1 - D[2]) / N
q_between = q_of(3.25)
between = intensities(q_between, u)
formula_between = 1 - attenuation(q_between)
check_mean(between, N * formula_between)
speckle_contrast = between.std() / between.mean()
assert abs(speckle_contrast - 1) < 0.05

# Diffuse efficiency integrated over the zone around each order
diffuse_zone = []
for m in orders:
    x = np.linspace(m - 0.5, m + 0.5, 2001)
    q = q_of(x)
    diffuse_zone.append(trapezoid(
        ideal_efficiency(q) * (1 - attenuation(q)), x))
diffuse_zone = np.array(diffuse_zone)
sampled_zone = 0.0
for j in range(-N // 2, N // 2):
    if j != 0:
        q = q_of(6 + j / N)
        sampled_zone += (ideal_efficiency(q)
                         * intensities(q, u[:2000]).mean() / N**2)
# one of N bins is the Bragg bin and is left out of the sampled sum
assert abs(sampled_zone / (diffuse_zone[5] * (N - 1) / N) - 1) < 0.02

# Multislice wave through one disordered grating, with forward rescattering;
# pixel size causes much of its small difference from the Born result
cells = 16384
length = N * pitch
dx = length / cells
left_pixel = np.arange(cells) * dx
shifts = u[0]
coverage = np.zeros(cells)
for n in range(N):
    centre = (n + 0.5) * pitch + shifts[n]
    overlap = (np.minimum(left_pixel + dx, centre + width / 2)
               - np.maximum(left_pixel, centre - width / 2))
    coverage += np.clip(overlap, 0, dx) / dx
slices = 25
q_grid = 2 * np.pi * np.fft.fftfreq(cells, dx)
k_z = np.sqrt(k**2 - q_grid**2)
half_step = np.exp(1j * (k_z - k) * height / (2 * slices))
phase_step = np.exp(-1j * phi / slices * coverage)
wave = np.ones(cells, complex)
for _ in range(slices):
    wave = np.fft.ifft(half_step * np.fft.fft(wave))
    wave = np.fft.ifft(half_step * np.fft.fft(wave * phase_step))
wave_power = np.abs(np.fft.fft(wave) / cells)**2


def born_power(bin_index):
    q = q_of(bin_index / N)
    return (ideal_efficiency(q)
            * intensities(q, shifts[None, :])[0] / N**2)


bragg_deviation = max(abs(wave_power[m * N] / born_power(m * N) - 1)
                      for m in orders)
diffuse_bins = [6 * N + j for j in range(-N // 2, N // 2) if j != 0]
diffuse_deviation = abs(
    sum(wave_power[j] for j in diffuse_bins)
    / sum(born_power(j) for j in diffuse_bins) - 1)
assert bragg_deviation < 0.01 and diffuse_deviation < 0.01

# Power balance of projected lines: Bragg loss against diffuse gain.
# The height factor is set to 1; the 50 nm height lowers both by a fifth
last_order = 10000
q_sum = q_of(np.arange(1, last_order + 1))
bragg_loss = 2 * np.sum(line_factor(q_sum)**2
                        * (1 - attenuation(q_sum))) / pitch
q_fine = np.linspace(0, q_of(last_order + 0.5), 200001)
diffuse_gain = trapezoid(line_factor(q_fine)**2
                         * (1 - attenuation(q_fine)), q_fine) / np.pi
balance_length = 2 * sigma / np.sqrt(np.pi)
# the cut-off tails are a few parts in ten thousand
assert abs(bragg_loss / balance_length - 1) < 2e-3
assert abs(diffuse_gain / balance_length - 1) < 2e-3

# Non-Gaussian errors: uniform distribution with the same deviation
half_range = np.sqrt(3) * sigma
q6 = q_orders[5]
D_uniform = np.sinc(q6 * half_range / np.pi)**2
uniform_average = quad(lambda s: np.cos(q6 * s) / (2 * half_range),
                       -half_range, half_range)[0]
assert abs(uniform_average**2 - D_uniform) < 1e-9

# Correlated neighbours: covariance c sigma^2, none beyond neighbours
c = 0.2
angle = 0.5 * np.arcsin(2 * c)
g = rng.normal(0, sigma, (20000, N + 1))
u_corr = np.cos(angle) * g[:, :-1] + np.sin(angle) * g[:, 1:]
q_side = q_of(3 + 1 / N)
d_side = attenuation(q_side)
pair_excess = d_side * np.expm1(c * (q_side * sigma)**2)
check_mean(intensities(q_side, u_corr), N * (1 - d_side)
           + 2 * (N - 1) * pair_excess * np.cos(q_side * pitch))
check_mean(intensities(q_of(3), u_corr), N**2 * D[2] + N * (1 - D[2])
           + 2 * (N - 1) * D[2] * np.expm1(c * (q_of(3) * sigma)**2))
diffuse_corr = 1 - D[2] + 2 * D[2] * np.expm1(c * (q_of(3) * sigma)**2)


# Cumulative errors with the same spread of neighbour spacings
def cumulative_peak(count):
    lag = np.arange(1, count)
    return (count + 2 * np.sum((count - lag) * D[2]**lag)) / count**2


steps = rng.normal(0, np.sqrt(2) * sigma, (4000, 100))
check_mean(intensities(q_of(3), np.cumsum(steps, axis=1)) / 100**2,
           cumulative_peak(100))
assert cumulative_peak(400) < 0.3 * cumulative_peak(100)

# Independent width errors, symmetric about each line centre
sigma_w = 1.0
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
sigma_with_width = np.sqrt(sigma**2 + sigma_w**2 / 4)
for q in q_orders:
    mean_f = np.sum(weights * 2 * np.sin(q * (width + sigma_w * nodes) / 2)
                    / q)
    ratio = mean_f**2 * attenuation(q) / line_factor(q)**2
    assert abs(ratio - np.exp(-(q * sigma_with_width)**2)) < 1e-9

# Diffuse light left inside a detector window around order 6
window = 0.1
many = 2000
x = np.linspace(-window / 2, window / 2, 40000)
d_x = attenuation(q_of(6 + x))
lattice = (np.sin(np.pi * many * x) / np.sin(np.pi * x))**2
collected = trapezoid(d_x * lattice / many + 1 - d_x, x)
apparent_D = D[5] + window * (1 - D[5])
# the finite lattice sum leaves about 0.001 of the peak outside
assert abs(collected - apparent_D) < 3e-3
sigma_window = np.sqrt(-np.log(apparent_D)) / q6

# Rough size of absorption, and a low estimate of K-electron binding: it puts
# all their oscillator strength at the edge, but much of it lies far above.
# A dispersion integral gives about 0.4 to 0.8 % of the amplitude
attenuation_length_mm, k_edge_keV = 0.6, 1.84
absorbed = height / (attenuation_length_mm * 1e6)
binding = 2 / atomic_number * (k_edge_keV / photon_keV)**2

print(f"pitch, width, height: {pitch:.0f}, {width:.0f}, {height:.0f} nm")
print(f"placement deviation sigma: {sigma:.2f} nm")
print(f"photon energy: {photon_keV:.1f} keV")
print(f"wavelength: {wavelength:.5f} nm")
print(f"wave number k: {k:.2f} nm^-1")
print(f"classical electron radius: {r_e:.4e} nm")
print(f"silicon density (rough input): {density_g_cm3:.2f} g/cm3")
print(f"electron density: {n_e:.1f} nm^-3")
print(f"line phase phi: {phi:.4e} rad")
print(f"angle of order 1: {1e3 * np.arcsin(wavelength / pitch):.3f} mrad")
print("order | q (nm^-1) | D | efficiency: ideal, Bragg, diffuse zone")
for i, m in enumerate(orders):
    eta = ideal_efficiency(q_orders[i])
    print(f"{m} | {q_orders[i]:.4f} | {D[i]:.4f} | {eta:.3e}, "
          f"{eta * D[i]:.3e}, {diffuse_zone[i]:.3e}")
print(f"amplitude factor sqrt(D), order 6: {np.sqrt(D[5]):.4f}")
print(f"lines N in random-sum test: {N}, trials: {len(u)}")
print(f"order 3 peak/N^2, random sums: {mc_peak:.4f}")
print(f"order 3 peak/N^2, formula: {formula_peak:.4f}")
print(f"order 3.25 intensity/N, random sums: {between.mean() / N:.4f}")
print(f"order 3.25 intensity/N, formula: {formula_between:.4f}")
print(f"speckle deviation/mean at 3.25: {speckle_contrast:.3f}")
print(f"Bragg loss, projected lines, sum: {bragg_loss:.4f} nm")
print(f"diffuse gain, projected lines, integral: {diffuse_gain:.4f} nm")
print(f"2 sigma/sqrt(pi): {balance_length:.4f} nm")
print(f"total power moved, projected lines: {phi**2 * balance_length / pitch:.3e} of beam")
print(f"total Born power, projected lines: {phi**2 * width / pitch:.3e} of beam")
print(f"share of Born power moved, projected lines: {100 * balance_length / width:.2f} %")
print(f"multislice vs Born, worst order: {100 * bragg_deviation:.3f} %")
print(f"multislice vs Born, diffuse: {100 * diffuse_deviation:.3f} %")
print(f"height effect, order 6: {100 * (1 - height_factor(q6)**2):.2f} %")
print(f"attenuation length (rough): {attenuation_length_mm:.1f} mm")
print(f"absorption in a line: {100 * absorbed:.4f} %")
print(f"K edge (rough): {k_edge_keV:.2f} keV")
print(f"binding effect on amplitude (too low, K strength at edge): {100 * binding:.2f} %")
print(f"uniform errors, D at order 6: {D_uniform:.4f}")
print(f"neighbour correlation c: {c:.2f}")
print(f"diffuse/N at order 3, independent: {1 - D[2]:.4f}")
print(f"diffuse/N at order 3, correlated: {diffuse_corr:.4f}")
print(f"cumulative errors, peak/N^2, N=100: {cumulative_peak(100):.4f}")
print(f"cumulative errors, peak/N^2, N=400: {cumulative_peak(400):.4f}")
print(f"width deviation: {sigma_w:.2f} nm")
print(f"apparent sigma with width errors: {sigma_with_width:.4f} nm")
print(f"detector window: {window:.2f} of order spacing")
print(f"apparent D, order 6, no subtraction: {apparent_D:.4f}")
print(f"apparent sigma, order 6, no subtraction: {sigma_window:.4f} nm")
print("all assertions hold")
```

It prints:

```
pitch, width, height: 32, 14, 50 nm
placement deviation sigma: 1.00 nm
photon energy: 17.0 keV
wavelength: 0.07293 nm
wave number k: 86.15 nm^-1
classical electron radius: 2.8179e-06 nm
silicon density (rough input): 2.33 g/cm3
electron density: 699.5 nm^-3
line phase phi: 7.1875e-03 rad
angle of order 1: 2.279 mrad
order | q (nm^-1) | D | efficiency: ideal, Bragg, diffuse zone
1 | 0.1963 | 0.9622 | 5.035e-06, 4.845e-06, 1.637e-07
2 | 0.3927 | 0.8571 | 1.916e-07, 1.642e-07, 4.718e-08
3 | 0.5890 | 0.7068 | 4.017e-07, 2.840e-07, 1.067e-07
4 | 0.7854 | 0.5396 | 1.631e-07, 8.803e-08, 7.707e-08
5 | 0.9817 | 0.3814 | 6.420e-08, 2.449e-08, 4.490e-08
6 | 1.1781 | 0.2496 | 1.224e-07, 3.056e-08, 8.238e-08
amplitude factor sqrt(D), order 6: 0.4996
lines N in random-sum test: 64, trials: 20000
order 3 peak/N^2, random sums: 0.7117
order 3 peak/N^2, formula: 0.7114
order 3.25 intensity/N, random sums: 0.3304
order 3.25 intensity/N, formula: 0.3345
speckle deviation/mean at 3.25: 0.999
Bragg loss, projected lines, sum: 1.1281 nm
diffuse gain, projected lines, integral: 1.1281 nm
2 sigma/sqrt(pi): 1.1284 nm
total power moved, projected lines: 1.822e-06 of beam
total Born power, projected lines: 2.260e-05 of beam
share of Born power moved, projected lines: 8.06 %
multislice vs Born, worst order: 0.257 %
multislice vs Born, diffuse: 0.134 %
height effect, order 6: 1.34 %
attenuation length (rough): 0.6 mm
absorption in a line: 0.0083 %
K edge (rough): 1.84 keV
binding effect on amplitude (too low, K strength at edge): 0.17 %
uniform errors, D at order 6: 0.1910
neighbour correlation c: 0.20
diffuse/N at order 3, independent: 0.2932
diffuse/N at order 3, correlated: 0.3948
cumulative errors, peak/N^2, N=100: 0.0566
cumulative errors, peak/N^2, N=400: 0.0145
width deviation: 1.00 nm
apparent sigma with width errors: 1.1180 nm
detector window: 0.10 of order spacing
apparent D, order 6, no subtraction: 0.3246
apparent sigma, order 6, no subtraction: 0.9003 nm
all assertions hold
```
